# Comment on a factor one half in the Drude conductivity: a numerical check

```python
"""
Result under test: for Poisson collisions the mean time since the last
collision (the age) is tau, so the Drude conductivity is n e^2 tau / m.
The factor 1/2 arises from giving all free flights equal weight.

Symbols: tau = mean flight duration, n = carrier density, m = mass,
e = charge magnitude, a = acceleration by the field, v_F = Fermi speed,
g = mean fraction of velocity kept in a collision.
Simulated times are in units of tau; velocities in units of a*tau.
The collision instants are scattered uniformly on a long time axis,
which defines a Poisson process without assuming exponential flights.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.signal import lfilter

rng = np.random.default_rng(20240)
COUNT = 2_000_000


def inspect(collision_times, samples):
    """Age, waiting time and containing flight at random instants."""
    start, stop = collision_times[0], collision_times[-1]
    instants = np.sort(rng.uniform(start, stop, samples))
    following = np.searchsorted(collision_times, instants, side="right")
    following = np.clip(following, 1, len(collision_times) - 1)
    age = instants - collision_times[following - 1]
    wait = collision_times[following] - instants
    return age, wait, age + wait


def film_ratio(thickness_over_path):
    """Film conductivity / bulk conductivity, diffuse surfaces."""
    def integrand(u):
        x = thickness_over_path / u
        return 1.5 * (1 - u**2) * (1 + np.expm1(-x) / x)
    return quad(integrand, 0, 1, epsabs=1e-11, epsrel=1e-10)[0]


# Poisson collisions: flights compared with random instants
collisions = np.sort(rng.uniform(0, COUNT, COUNT))
flights = np.diff(collisions)
age, wait, containing = inspect(collisions, COUNT)
mean_flight = flights.mean()
equal_weight_velocity = np.mean(flights / 2)
time_average_velocity = np.sum(flights**2 / 2) / np.sum(flights)
# Tolerances are at least about five statistical standard errors.
assert abs(mean_flight - 1) < 0.005
assert abs(age.mean() - 1) < 0.007
assert abs(wait.mean() - 1) < 0.007
assert abs(containing.mean() - 2) < 0.014
assert abs(equal_weight_velocity - 0.5) < 0.003
assert abs(time_average_velocity - 1) < 0.007
assert abs(np.mean(flights**2) - 2) < 0.02
for t in (0.5, 1.0, 2.0, 3.0):
    assert abs(np.mean(age > t) - np.exp(-t)) < 0.004
    # Field switched on a time t ago: only the later part accelerates.
    assert abs(np.minimum(age, t).mean() + np.expm1(-t)) < 0.005

# Other flight distributions, all with mean duration one
size = COUNT // 2
mixture_means = rng.choice([0.5, 1.5], size)
flight_sets = {
    "equal flights": (np.ones(size), 0.0),
    "uniform on 0 to 2 tau": (rng.uniform(0, 2, size), 1 / 3),
    "short/long mixture": (rng.exponential(mixture_means), 1.5),
}
renewal_results = {}
for name, (durations, relative_variance) in flight_sets.items():
    times = np.concatenate(([0.0], np.cumsum(durations)))
    measured = inspect(times, size)[0].mean()
    predicted = 0.5 * (1 + relative_variance)
    assert abs(measured - predicted) < 0.025
    renewal_results[name] = (measured, predicted)

# Heat delivered at collisions, with random velocities after collisions
initial_velocity = rng.normal(0, 3, len(flights))
energy_gain = ((initial_velocity + flights)**2 - initial_velocity**2) / 2
heating_rate = energy_gain.sum() / flights.sum()
assert abs(heating_rate - 1) < 0.02
assert abs(heating_rate - 0.5) > 0.4

# Collisions that keep a mean fraction g of the velocity
g = 0.2
before = lfilter([1.0], [1.0, -g], flights)
after = before - flights
retained_drift = np.sum(after * flights + flights**2 / 2) / flights.sum()
assert abs(retained_drift - 1 / (1 - g)) < 0.012

# Sodium-like free-electron example, rough inputs
n = 2.5e28
tau = 30e-15
temperature = 300.0
warm_temperature = 350.0
thickness = 100e-9
current_density = 1e10
oxide_thickness = 100e-9
oxide_conductivity = 1.0
e, m, hbar, kB = const.e, const.m_e, const.hbar, const.k

sigma = n * e**2 * tau / m
resistivity = 1 / sigma
mobility = e * tau / m
k_F = (3 * np.pi**2 * n)**(1 / 3)
v_F = hbar * k_F / m
E_F = m * v_F**2 / 2
path = v_F * tau
field = current_density * resistivity
simulated_drift = e * field / m * age.mean() * tau
drift = current_density / (n * e)
assert abs(simulated_drift / drift - 1) < 0.007


def filled_density(energy):
    """Electrons per volume in a Fermi sphere, two spins."""
    wave_number = np.sqrt(2 * m * energy) / hbar
    return 2 * (4 * np.pi * wave_number**3 / 3) / (2 * np.pi)**3


# Fermi-surface route: counted states, sampled directions and ages
step = 1e-4 * E_F
states = (filled_density(E_F + step) - filled_density(E_F - step)) / (2 * step)
assert abs(states * m * v_F**2 / (3 * n) - 1) < 1e-6
normal_cosine = rng.uniform(-1, 1, COUNT)
azimuth = rng.uniform(0, 2 * np.pi, COUNT)
along_field = np.sqrt(1 - normal_cosine**2) * np.cos(azimuth)
surface_sigma = e**2 * states * v_F**2 * tau * np.mean(along_field**2 * age)
assert abs(surface_sigma / sigma - 1) < 0.01

# Film: age ends at the last collision or the last surface visit
height = rng.uniform(0, thickness, COUNT)
surface_age = height / (path * np.maximum(np.abs(normal_cosine), 1e-15))
film_age = np.minimum(age, surface_age)
film_sampled = 3 * np.mean(along_field**2 * film_age)
film_formula = film_ratio(thickness / path)
assert abs(film_sampled - film_formula) < 0.008

# Consequence of extracting tau with the spurious half
wrong_tau = 2 * m / (n * e**2 * resistivity)
wrong_path = v_F * wrong_tau
wrong_film = film_ratio(thickness / wrong_path)
film_increase = 1 / film_formula - 1
wrong_increase = 1 / wrong_film - 1
assert wrong_increase > film_increase

# Sizes of neglected effects
warm_increase = warm_temperature / temperature - 1
heavy_resistivity = 1.1 * m / (n * e**2 * tau)
mass_increase = heavy_resistivity / resistivity - 1
field_energy = e * field * path
film_heat = resistivity / film_formula * current_density**2 * thickness
self_heating = film_heat * oxide_thickness / oxide_conductivity

print("SIMULATION, times scaled to tau = 30 fs" if tau == 30e-15
      else "SIMULATION, times scaled to tau")
print(f"Number of collisions: {COUNT}")
print(f"Mean flight duration: {mean_flight * tau * 1e15:.2f} fs")
print(f"Mean time since last collision: {age.mean() * tau * 1e15:.2f} fs")
print(f"Mean time to next collision: {wait.mean() * tau * 1e15:.2f} fs")
print(f"Mean flight found at an instant: {containing.mean()*tau*1e15:.2f} fs")
print(f"Fraction with age above tau: {np.mean(age > 1):.4f}")
print(f"Exponential prediction for it: {np.exp(-1):.4f}")
print(f"Equal-weight flight velocity: {equal_weight_velocity:.4f} a*tau")
print(f"Time-averaged velocity: {time_average_velocity:.4f} a*tau")
print(f"Heating rate per carrier: {heating_rate:.4f} m*a^2*tau")
for name, (measured, predicted) in renewal_results.items():
    print(f"Mean age, {name}: {measured:.4f} tau (formula {predicted:.4f})")
print(f"Drift with kept fraction {g:.1f}: {retained_drift:.4f} a*tau")
print(f"Formula for that drift: {1 / (1 - g):.4f} a*tau")
print("SODIUM-LIKE EXAMPLE, rough inputs")
print(f"Carrier density: {n * 1e-6:.2e} cm^-3")
print(f"Collision time tau: {tau * 1e15:.1f} fs")
print(f"Temperature: {temperature:.0f} K")
print(f"Film thickness: {thickness * 1e9:.0f} nm")
print(f"Current density: {current_density * 1e-10:.2f} MA/cm2")
print(f"Conductivity: {sigma:.3e} S/m")
print(f"Resistivity: {resistivity * 1e8:.2f} microohm cm")
print(f"Resistivity with spurious half: {2*resistivity*1e8:.2f} microohm cm")
print(f"Mobility: {mobility * 1e4:.1f} cm2/Vs")
print(f"Bulk field at this current: {field * 1e-2:.2f} V/cm")
print(f"Drift speed from current: {drift:.3f} m/s")
print(f"Drift speed from simulated ages: {simulated_drift:.3f} m/s")
print(f"Fermi speed: {v_F:.3e} m/s")
print(f"Fermi energy: {E_F / e:.2f} eV")
print(f"Fermi-surface sigma / Drude sigma: {surface_sigma / sigma:.4f}")
print(f"Mean free path: {path * 1e9:.1f} nm")
print(f"tau extracted with spurious half: {wrong_tau * 1e15:.1f} fs")
print(f"Mean free path from it: {wrong_path * 1e9:.1f} nm")
print("EFFECTS OUTSIDE THE SIMPLE BULK MODEL")
print(f"Film/bulk conductivity, sampled: {film_sampled:.4f}")
print(f"Film/bulk conductivity, integral: {film_formula:.4f}")
print(f"Film resistivity: {resistivity/film_formula*1e8:.2f} microohm cm")
print(f"Film resistivity increase: {100 * film_increase:.1f} %")
print(f"Increase predicted with wrong path: {100 * wrong_increase:.1f} %")
print(f"Increase at {warm_temperature:.0f} K, rate ~ T: "
      f"{100 * warm_increase:.1f} %")
print(f"Increase for 10% larger mass: {100 * mass_increase:.1f} %")
print(f"Drift speed / Fermi speed: {drift / v_F:.2e}")
print(f"Field energy over one free path: {field_energy / e:.2e} eV")
print(f"Thermal energy kT: {kB * temperature / e:.4f} eV")
print(f"kT / Fermi energy: {kB * temperature / E_F:.2e}")
print(f"Oxide below film: {oxide_thickness * 1e9:.0f} nm, "
      f"{oxide_conductivity:.1f} W/(m K)")
print(f"Self-heating across oxide: {self_heating:.3f} K")
print("checks complete")
```

It prints:

```
SIMULATION, times scaled to tau = 30 fs
Number of collisions: 2000000
Mean flight duration: 30.00 fs
Mean time since last collision: 29.97 fs
Mean time to next collision: 29.97 fs
Mean flight found at an instant: 59.94 fs
Fraction with age above tau: 0.3674
Exponential prediction for it: 0.3679
Equal-weight flight velocity: 0.5000 a*tau
Time-averaged velocity: 0.9991 a*tau
Heating rate per carrier: 0.9988 m*a^2*tau
Mean age, equal flights: 0.5000 tau (formula 0.5000)
Mean age, uniform on 0 to 2 tau: 0.6667 tau (formula 0.6667)
Mean age, short/long mixture: 1.2514 tau (formula 1.2500)
Drift with kept fraction 0.2: 1.2489 a*tau
Formula for that drift: 1.2500 a*tau
SODIUM-LIKE EXAMPLE, rough inputs
Carrier density: 2.50e+22 cm^-3
Collision time tau: 30.0 fs
Temperature: 300 K
Film thickness: 100 nm
Current density: 1.00 MA/cm2
Conductivity: 2.113e+07 S/m
Resistivity: 4.73 microohm cm
Resistivity with spurious half: 9.46 microohm cm
Mobility: 52.8 cm2/Vs
Bulk field at this current: 4.73 V/cm
Drift speed from current: 2.497 m/s
Drift speed from simulated ages: 2.494 m/s
Fermi speed: 1.047e+06 m/s
Fermi energy: 3.12 eV
Fermi-surface sigma / Drude sigma: 1.0002
Mean free path: 31.4 nm
tau extracted with spurious half: 60.0 fs
Mean free path from it: 62.8 nm
EFFECTS OUTSIDE THE SIMPLE BULK MODEL
Film/bulk conductivity, sampled: 0.8842
Film/bulk conductivity, integral: 0.8830
Film resistivity: 5.36 microohm cm
Film resistivity increase: 13.2 %
Increase predicted with wrong path: 28.3 %
Increase at 350 K, rate ~ T: 16.7 %
Increase for 10% larger mass: 10.0 %
Drift speed / Fermi speed: 2.38e-06
Field energy over one free path: 1.49e-05 eV
Thermal energy kT: 0.0259 eV
kT / Fermi energy: 8.29e-03
Oxide below film: 100 nm, 1.0 W/(m K)
Self-heating across oxide: 0.054 K
checks complete
```
